# Why HCl readsorption can leave a saturated thickness gradient in TiCl4–water deposition: a numerical check

```python
"""
Result under test: saturated TiCl4 coverage along an ALD channel when HCl
released upstream irreversibly blocks part of the downstream sites:
    theta(x) = 1 / (1 + w*nu*R(x))
    R(x) = 1 - alpha*(exp(-gamma x)-exp(-alpha x))
               / ((alpha-gamma)*(1-exp(-alpha x)))
alpha, gamma : inverse capture lengths of TiCl4 and HCl on a fresh surface
nu : HCl released per adsorbed TiCl4;  w : landing places blocked per HCl
R  : fraction of upstream-released HCl recaptured upstream of x on a fresh surface
The formula is compared with a space-time simulation of gas and surface.
"""
import numpy as np
from scipy import constants as sc

# ---- inputs (SI); sticking, nu and w are round model parameters ----
torr = sc.torr
temperature = 473.0
total_pressure = 2.0 * torr
ticl4_pressure = 0.05 * torr
length, gap, speed = 0.30, 5e-3, 3.0
stick_ticl4, stick_hcl = 5e-3, 1e-4
nu, w = 1.5, 1.0 / 3.0
growth_inlet = 0.05e-9
film_density = 3800.0
viscosity = 2.5e-5            # rough value for hot nitrogen
cycles = 1000
mass_ticl4, mass_hcl, mass_n2, mass_tio2 = (
    m * sc.atomic_mass for m in (189.68, 36.46, 28.01, 79.87))
diam_ticl4, diam_hcl, diam_n2 = 0.60e-9, 0.34e-9, 0.38e-9   # rough

# ---- derived quantities ----
kT = sc.k * temperature
surf_to_vol = 2.0 / gap
site_density = growth_inlet * film_density / mass_tio2
sites_per_volume = surf_to_vol * site_density
inlet_density = ticl4_pressure / kT


def thermal_speed(mass):
    return np.sqrt(8 * kT / (np.pi * mass))


def inverse_length(stick, mass, flow=speed):
    return surf_to_vol * stick * thermal_speed(mass) / (4 * flow)


def diffusivity(mass, diameter):
    """Hard-sphere diffusion coefficient in nitrogen."""
    reduced = mass * mass_n2 / (mass + mass_n2)
    sigma = 0.5 * (diameter + diam_n2)
    return (3 / (8 * (total_pressure / kT) * sigma**2)
            * np.sqrt(kT / (2 * np.pi * reduced)))


alpha = inverse_length(stick_ticl4, mass_ticl4)
gamma = inverse_length(stick_hcl, mass_hcl)
diff_ticl4 = diffusivity(mass_ticl4, diam_ticl4)
diff_hcl = diffusivity(mass_hcl, diam_hcl)


def recaptured(x, al=alpha, ga=gamma):
    escaped = al * (np.exp(-ga * x) - np.exp(-al * x)) / (al - ga)
    return 1 - escaped / (1 - np.exp(-al * x))


def film_formula(x, al=alpha, ga=gamma):
    return 1 / (1 + w * nu * recaptured(x, al, ga))


cells = 600
dx = length / cells
x_mid = (np.arange(cells) + 0.5) * dx


def diffusion_matrix(diff, dt):
    """Implicit diffusion step with reflecting ends."""
    lap = (np.diag(-2.0 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
           + np.diag(np.ones(cells - 1), -1))
    lap[0, 0] = lap[-1, -1] = -1.0
    return np.linalg.inv(np.eye(cells) - diff * dt / dx**2 * lap)


def simulate(pulse, flow=speed, density=inlet_density, hcl_stick=stick_hcl,
             ramp=False, free_start=None, desorb=0.0, diffuse=False):
    """Dose then purge, in laboratory time; gas moves one cell per step."""
    dt = dx / flow
    al = inverse_length(stick_ticl4, mass_ticl4, flow)
    ga = inverse_length(hcl_stick, mass_hcl, flow)
    free = np.ones(cells) if free_start is None else free_start.copy()
    theta, blocked = np.zeros(cells), np.zeros(cells)
    a, b = np.zeros(cells), np.zeros(cells)
    if diffuse:
        mat_a = diffusion_matrix(diff_ticl4, dt)
        mat_b = diffusion_matrix(diff_hcl, dt)
    loss = 1 - np.exp(-desorb * dt)
    history = []
    for step in range(int(round((pulse + 2 * length / flow) / dt))):
        time = step * dt
        a[1:] = a[:-1].copy()
        b[1:] = b[:-1].copy()
        a[0] = density * (time / pulse if ramp else 1.0) * (time < pulse)
        b[0] = 0.0
        if diffuse:
            a, b = mat_a @ a, mat_b @ b
        take_a = a * (1 - np.exp(-al * dx * free))
        take_b = b * (1 - np.exp(-ga * dx * free))
        a = a - take_a
        b = b - take_b + nu * take_a
        new_theta = take_a / sites_per_volume
        new_block = w * take_b / sites_per_volume
        theta += new_theta
        blocked += new_block
        free -= new_theta + new_block
        if desorb > 0:
            released = loss * blocked
            blocked -= released
            free += released
            b = b + released * sites_per_volume / w
        history.append((time, theta[-1], blocked[-1]))
    return theta, blocked, np.array(history)


# ---- dose series and main test ----
pulses = [0.03, 0.06, 0.10, 0.20, 0.40]
runs = {p: simulate(p) for p in pulses}
theory = film_formula(x_mid)
film, blocked_sat, history = runs[0.40]
main_error = np.max(np.abs(film - theory))
assert main_error < 2e-3          # first-order grid error, effect is ~0.1
plateau_change = np.max(np.abs(runs[0.40][0] - runs[0.20][0]))
assert plateau_change < 1e-6
assert runs[0.03][0][-1] < 0.5 * film[-1]      # short dose is not saturated
assert np.max(np.abs(film + blocked_sat - 1)) < 1e-6

# ---- at the exit, HCl blocking runs ahead of TiCl4 adsorption ----
t_theta = history[np.argmax(history[:, 1] >= 0.5 * film[-1]), 0]
t_block = history[np.argmax(history[:, 2] >= 0.5 * blocked_sat[-1]), 0]
assert t_block < t_theta

# ---- pressure, pulse shape, flow speed, no HCl uptake, strong uptake ----
film_double = simulate(0.2, density=2 * inlet_density)[0]
film_ramp = simulate(0.4, ramp=True)[0]
assert np.max(np.abs(film_double - theory)) < 2e-3
assert np.max(np.abs(film_ramp - theory)) < 2e-3
film_fast = simulate(0.2, flow=2 * speed)[0]
theory_fast = film_formula(x_mid, alpha / 2, gamma / 2)
assert np.max(np.abs(film_fast - theory_fast)) < 2e-3
film_no_uptake = simulate(0.2, hcl_stick=0.0)[0]
assert np.max(np.abs(film_no_uptake - 1)) < 1e-6
film_strong = simulate(0.2, hcl_stick=1e-2)[0]
floor = 1 / (1 + w * nu)
assert abs(film_strong[-1] - floor) < 2e-3

# ---- imperfect reset by water: 5 % fewer sites at the exit ----
free_start = 1 - 0.05 * x_mid / length
film_reset = simulate(0.4, free_start=free_start)[0]
free_length = x_mid - 0.05 * x_mid**2 / (2 * length)
assert np.max(np.abs(film_reset - free_start
                     * film_formula(free_length))) < 2e-3

# ---- slow HCl desorption lets long doses erase the gradient ----
desorb_rate = 1.0
film_des_short = simulate(0.4, desorb=desorb_rate)[0]
film_des_long = simulate(2.0, desorb=desorb_rate)[0]
deficit_ratio = (1 - film_des_long[-1]) / (1 - film_des_short[-1])
decay_law = np.exp(-desorb_rate * 1.6)
assert abs(deficit_ratio / decay_law - 1) < 0.05
exit_theory = film_formula(length)
deficit = 1 - exit_theory
rate_limit = -np.log(1 - 0.01 * exit_theory / deficit) / 0.2
energy_limit = kT * np.log(1e13 / rate_limit) / sc.e

# ---- other neglected effects ----
film_diff = simulate(0.4, diffuse=True)[0]
wall_speed = stick_ticl4 * thermal_speed(mass_ticl4) / 4
wall_depletion = wall_speed * gap / (4 * diff_ticl4)
alpha_slow = alpha / (1 + wall_speed * gap / (6 * diff_ticl4))
exit_slow = film_formula(length, alpha_slow, gamma)
pressure_drop = 12 * viscosity * speed * length / gap**2 / total_pressure
expansion = (nu - 1) * ticl4_pressure / total_pressure
fill_time = sites_per_volume * length / (inlet_density * speed)

# ---- output ----
print(f"temperature {temperature:.0f} K, pressure {total_pressure/torr:.1f} Torr")
print(f"TiCl4 inlet pressure {ticl4_pressure/torr:.3f} Torr")
print(f"channel length {length*100:.0f} cm, gap {gap*1e3:.0f} mm")
print(f"flow speed {speed:.1f} m/s, gas transit {length/speed:.3f} s")
print(f"sticking TiCl4 {stick_ticl4:.1e}, HCl {stick_hcl:.1e}")
print(f"nu {nu:.2f}, w {w:.4f}, w*nu {w*nu:.3f}")
print(f"film density {film_density/1000:.1f} g/cm3 (rough)")
print(f"landing places {site_density*1e-18:.3f} per nm2")
print(f"thermal speed TiCl4 {thermal_speed(mass_ticl4):.1f} m/s")
print(f"thermal speed HCl {thermal_speed(mass_hcl):.1f} m/s")
print(f"alpha {alpha/100:.4f} 1/cm, capture length {100/alpha:.2f} cm")
print(f"gamma {gamma/100:.5f} 1/cm, capture length {100/gamma:.1f} cm")
print(f"dose time to supply one TiCl4 per place {fill_time:.4f} s")
for xx in (0.05, 0.10, 0.20, 0.30):
    th = film_formula(xx)
    print(f"x {xx*100:.0f} cm: R {recaptured(xx):.4f}, theta {th:.4f}, "
          f"film {th*growth_inlet*cycles*1e9:.2f} nm")
print(f"inlet film after {cycles} cycles {growth_inlet*cycles*1e9:.1f} nm")
print(f"exit thickness deficit {100*deficit:.2f} %")
print(f"far-downstream floor of theta {floor:.4f}")
print(f"largest simulation-formula difference {main_error:.1e}")
for p in pulses:
    print(f"dose {p:.2f} s: simulated exit theta {runs[p][0][-1]:.4f}")
print(f"largest change from 0.20 to 0.40 s dose {plateau_change:.1e}")
print(f"exit blocking by HCl half complete at {t_block:.4f} s after dose start")
print(f"exit filling by TiCl4 half complete at {t_theta:.4f} s after dose start")
print(f"exit theta, doubled TiCl4 pressure, no axial diffusion {film_double[-1]:.4f}")
print(f"exit theta, ramped pulse, no axial diffusion {film_ramp[-1]:.4f}")
print(f"exit theta, doubled flow speed {film_fast[-1]:.4f}")
print(f"exit theta, no HCl uptake {film_no_uptake[-1]:.4f}")
print(f"exit theta, HCl sticking 1e-2 {film_strong[-1]:.4f}")
for st in (3e-5, 3e-4):
    ex = film_formula(length, alpha, inverse_length(st, mass_hcl))
    print(f"HCl sticking {st:.0e}: exit deficit {100*(1-ex):.2f} %")
print(f"5 % fewer sites at exit: exit theta {film_reset[-1]:.4f}")
print(f"desorption {desorb_rate:.1f} 1/s, 0.4 s dose: exit {film_des_short[-1]:.4f}")
print(f"desorption {desorb_rate:.1f} 1/s, 2.0 s dose: exit {film_des_long[-1]:.4f}")
print(f"deficit ratio simulated {deficit_ratio:.4f}, decay law {decay_law:.4f}")
print(f"desorption rate giving 1 % exit change, 0.2 to 0.4 s {rate_limit:.3f} 1/s")
print(f"matching barrier for prefactor 1e13 1/s {energy_limit:.2f} eV")
print(f"diffusivity TiCl4 {diff_ticl4*1e4:.1f}, HCl {diff_hcl*1e4:.1f} cm2/s")
print(f"with axial diffusion, closed ends: inlet {film_diff[0]:.4f}, exit {film_diff[-1]:.4f}")
print(f"TiCl4 centre-to-wall depletion for uniform flow {100*wall_depletion:.1f} %")
print(f"exit theta with fresh-surface cross-gap resistance {exit_slow:.4f}")
print(f"pressure drop over channel {100*pressure_drop:.1f} % of total")
print(f"gas expansion by HCl release without recapture {100*expansion:.2f} %")
print("tests ok")
```

Running it gives:

```
temperature 473 K, pressure 2.0 Torr
TiCl4 inlet pressure 0.050 Torr
channel length 30 cm, gap 5 mm
flow speed 3.0 m/s, gas transit 0.100 s
sticking TiCl4 5.0e-03, HCl 1.0e-04
nu 1.50, w 0.3333, w*nu 0.500
film density 3.8 g/cm3 (rough)
landing places 1.433 per nm2
thermal speed TiCl4 229.8 m/s
thermal speed HCl 524.1 m/s
alpha 0.3830 1/cm, capture length 2.61 cm
gamma 0.01747 1/cm, capture length 57.2 cm
dose time to supply one TiCl4 per place 0.0561 s
x 5 cm: R 0.0550, theta 0.9732, film 48.66 nm
x 10 cm: R 0.1239, theta 0.9417, film 47.08 nm
x 20 cm: R 0.2613, theta 0.8844, film 44.22 nm
x 30 cm: R 0.3796, theta 0.8405, film 42.02 nm
inlet film after 1000 cycles 50.0 nm
exit thickness deficit 15.95 %
far-downstream floor of theta 0.6667
largest simulation-formula difference 2.2e-04
dose 0.03 s: simulated exit theta 0.0089
dose 0.06 s: simulated exit theta 0.7222
dose 0.10 s: simulated exit theta 0.8404
dose 0.20 s: simulated exit theta 0.8404
dose 0.40 s: simulated exit theta 0.8404
largest change from 0.20 to 0.40 s dose 2.7e-14
exit blocking by HCl half complete at 0.1248 s after dose start
exit filling by TiCl4 half complete at 0.1510 s after dose start
exit theta, doubled TiCl4 pressure, no axial diffusion 0.8402
exit theta, ramped pulse, no axial diffusion 0.8405
exit theta, doubled flow speed 0.9113
exit theta, no HCl uptake 1.0000
exit theta, HCl sticking 1e-2 0.6667
HCl sticking 3e-05: exit deficit 6.26 %
HCl sticking 3e-04: exit deficit 27.52 %
5 % fewer sites at exit: exit theta 0.8012
desorption 1.0 1/s, 0.4 s dose: exit 0.8885
desorption 1.0 1/s, 2.0 s dose: exit 0.9775
deficit ratio simulated 0.2020, decay law 0.2019
desorption rate giving 1 % exit change, 0.2 to 0.4 s 0.271 1/s
matching barrier for prefactor 1e13 1/s 1.27 eV
diffusivity TiCl4 61.3, HCl 140.9 cm2/s
with axial diffusion, closed ends: inlet 0.9989, exit 0.8501
TiCl4 centre-to-wall depletion for uniform flow 5.9 %
exit theta with fresh-surface cross-gap resistance 0.8409
pressure drop over channel 4.1 % of total
gas expansion by HCl release without recapture 1.25 %
tests ok
```
